# Piezoelectric potentials of acoustic waves in zinc-blende GaAs

## Problem

An acoustic wave in GaAs can scatter electrons through the electric potential that its strain creates. Consider a plane wave in the bulk crystal,

\[
\mathbf u=a\,\mathbf p\cos\theta,\qquad \theta=q\,\mathbf n\cdot\mathbf r-\omega t ,
\]

where \(\mathbf n\) is the unit vector of propagation, \(\mathbf p\) the unit polarisation vector and \(a\) the displacement amplitude. The axes x, y, z are the cubic axes. The strain and the piezoelectric polarisation are

\[
S_{jk}=\tfrac12(\partial_j u_k+\partial_k u_j),\qquad P_i=\sum_{jk}e_{ijk}S_{jk},\qquad e_{ijk}=e_{ikj}.
\]

The law for \(\mathbf P\) is local and linear in strain. There is no free charge, and sound is so slow compared with light that \(\mathbf E=-\nabla\phi\). The displacement field is \(\mathbf D=\varepsilon\mathbf E+\mathbf P\), with \(\varepsilon\) the static permittivity at fixed strain. SI units are used in the derivation.

**(a)** Use the rotations of the zinc-blende structure to find the independent components of \(e_{ijk}\).

**(b)** Find \(\phi\) for arbitrary \(\mathbf n\) and \(\mathbf p\).

**(c)** Decide which waves along [100], [111] and [110] create a potential, and give its amplitude.

**(d)** Show that the longitudinal [100] and [111] waves and the [110] wave polarised along [001] are true normal modes, even when the electric field acts back on the lattice.

**(e)** An electron in the \(\Gamma\) valley also feels the deformation energy \(\Xi\,\nabla\cdot\mathbf u\). Compare the two couplings, and evaluate them for lightly doped GaAs at 77 K with \(q=0.1\ \mathrm{nm^{-1}}\) and \(a=1\) pm.

**(f)** Estimate what the assumptions leave out.

## Solution

### (a) The tensor

A twofold rotation about z changes the signs of x and y. It multiplies \(e_{ijk}\) by \(-1\) for each index equal to x or y. Since the rotation leaves the crystal unchanged, a nonzero component must contain an even number of such indices. The rotations about x and y give the same condition for the pairs (y, z) and (z, x).

Let \(N_x,N_y,N_z\) count how often each letter occurs. The three conditions say that these numbers are all even or all odd. Their sum is 3, so they are all odd, and each equals 1. The nonzero components therefore have three different indices.

The threefold rotation about [111] takes x to y, y to z and z to x, so \(e_{xyz}=e_{yzx}=e_{zxy}\). The symmetry \(e_{ijk}=e_{ikj}\) makes the other three permutations equal to these. One constant remains, called \(e_{14}\):

\[
P_x=e_{xyz}S_{yz}+e_{xzy}S_{zy}=2e_{14}S_{yz}=e_{14}(\partial_yu_z+\partial_zu_y),
\]

and cyclically for \(P_y\) and \(P_z\). In a crystal with inversion symmetry this constant would vanish too, because inversion multiplies a third-rank tensor by \((-1)^3\). I take \(e_{14}>0\); the opposite sign reverses \(\phi\) and leaves its amplitude unchanged.

### (b) The potential

Without free charge, \(\nabla\cdot\mathbf D=0\), which gives \(\varepsilon\nabla^2\phi=\nabla\cdot\mathbf P\). In the divergence each mixed derivative occurs twice. For example, \(\partial_y\partial_zu_x\) comes once from \(\partial_yP_y\) and once from \(\partial_zP_z\). Hence

\[
\varepsilon\nabla^2\phi=2e_{14}\left(\partial_y\partial_zu_x+\partial_z\partial_xu_y+\partial_x\partial_yu_z\right).
\]

For the plane wave, \(\partial_y\partial_zu_x=-q^2n_yn_z\,a\,p_x\cos\theta\), and similarly for the others. Define

\[
M=n_yn_zp_x+n_zn_xp_y+n_xn_yp_z .
\]

The right-hand side is then \(-2e_{14}q^2aM\cos\theta\). With \(\phi=\phi_0\cos\theta\) the left-hand side is \(-\varepsilon q^2\phi_0\cos\theta\). The factors \(-q^2\) cancel:

\[
\boxed{\;\phi=\phi_0\cos\theta,\qquad \phi_0=\frac{2e_{14}a}{\varepsilon}\,M\;}
\]

At a fixed displacement amplitude, \(\phi_0\) does not depend on \(q\). One factor \(q\) comes from the strain and one from the divergence, and Poisson's equation removes both.

The polarisation itself follows from \(\partial_ju_k=-q\,n_j\,a\,p_k\sin\theta\):

\[
P_x=-e_{14}qa\,(n_yp_z+n_zp_y)\sin\theta\quad\text{and cyclically},\qquad
\mathbf n\cdot\mathbf P=-2e_{14}qaM\sin\theta .
\]

Thus \(\phi_0\) measures the part of \(\mathbf P\) along \(\mathbf n\). A polarisation perpendicular to \(\mathbf n\) has no divergence and leaves no bound charge, however large it is.

### (c) The three directions

**Along [100],** \(\mathbf n=(1,0,0)\). Every product of two different components of \(\mathbf n\) is zero, so \(M=0\) for any \(\mathbf p\). For the longitudinal wave the strain is purely \(S_{xx}\), and \(\mathbf P\) itself vanishes. For the transverse wave with \(\mathbf p=(0,0,1)\), \(P_y=-e_{14}qa\sin\theta\) is nonzero but perpendicular to \(\mathbf n\).

**Along [111],** \(\mathbf n=(1,1,1)/\sqrt3\), and each product is 1/3:

\[
M=\tfrac13(p_x+p_y+p_z)=\frac{\mathbf n\cdot\mathbf p}{\sqrt3}.
\]

Transverse waves give zero. The longitudinal wave gives

\[
\phi_0=\frac{2e_{14}a}{\sqrt3\,\varepsilon}.
\]

**Along [110],** \(\mathbf n=(1,1,0)/\sqrt2\). The one nonzero product is \(n_xn_y=1/2\), so \(M=p_z/2\). The longitudinal wave and the transverse wave polarised along \([1\bar10]\) have \(p_z=0\) and create no potential. The transverse wave polarised along [001] gives

\[
\phi_0=\frac{e_{14}a}{\varepsilon}.
\]

**Between [100] and [110].** Let \(\mathbf n=(\cos\delta,\sin\delta,0)\) and \(\mathbf p=(0,0,1)\). Then

\[
\mathbf P=-e_{14}qa\,(\sin\delta,\cos\delta,0)\sin\theta,\qquad
\phi_0=\frac{e_{14}a}{\varepsilon}\sin2\delta .
\]

The size of \(\mathbf P\) does not change with \(\delta\). Its direction turns from perpendicular to \(\mathbf n\) at \(\delta=0\) to parallel at \(\delta=45^\circ\). Near [100] the potential of this transverse wave therefore grows in proportion to the tilt.

For the nearly longitudinal wave it grows more slowly. With a small tilt \(\delta\) in any direction, \(n_y,n_z,p_y,p_z\) are at most of order \(\delta\). Each term of \(M\) contains two of these factors, so \(M\) is at most of order \(\delta^2\).

### (d) Normal modes

The stress \(T_{ij}\) and \(\mathbf D\) derive from one function, \(H=\frac12C_{ijkl}S_{ij}S_{kl}-e_{kij}E_kS_{ij}-\frac12\varepsilon E^2\), summed over repeated indices, through \(T_{ij}=\partial H/\partial S_{ij}\) and \(D_k=-\partial H/\partial E_k\). The second relation reproduces \(\mathbf D=\varepsilon\mathbf E+\mathbf P\), and the first gives

\[
T_{ij}=C_{ijkl}S_{kl}-e_{kij}E_k=C_{ijkl}S_{kl}+e_{kij}\partial_k\phi .
\]

Insert the wave into \(\rho\ddot u_i=\partial_jT_{ij}\), where \(\rho\) is the density. Every term carries \(-\cos\theta\), and dividing it out leaves

\[
\rho\omega^2a\,p_i=q^2\left(\Gamma_{ik}a\,p_k+v_i\phi_0\right),\qquad
\Gamma_{ik}=C_{ijkl}n_jn_l,\qquad v_i=e_{kij}n_kn_j .
\]

From (a), \(\mathbf v=2e_{14}(n_yn_z,\,n_zn_x,\,n_xn_y)\), so the result of (b) reads \(\phi_0=a\,\mathbf v\cdot\mathbf p/\varepsilon\). Eliminating \(\phi_0\) gives

\[
\frac{\rho\omega^2}{q^2}\,\mathbf p=\left(\Gamma+\frac{\mathbf v\mathbf v^{T}}{\varepsilon}\right)\mathbf p .
\]

In a cubic crystal \(\Gamma_{xx}=C_{11}n_x^2+C_{44}(n_y^2+n_z^2)\) and \(\Gamma_{xy}=(C_{12}+C_{44})n_xn_y\), with the other elements following by exchange of axes.

- **[100]:** \(\Gamma\) is diagonal and \(\mathbf v=0\). The longitudinal wave is a mode with stiffness \(\rho\omega^2/q^2=C_{11}\).
- **[111]:** Each row of \(\Gamma\) has the sum \([C_{11}+2C_{44}+2(C_{12}+C_{44})]/3\), so \(\mathbf n\) is an eigenvector. Also \(\mathbf v=(2e_{14}/\sqrt3)\,\mathbf n\). The stiffness is \((C_{11}+2C_{12}+4C_{44})/3+4e_{14}^2/(3\varepsilon)\).
- **[110]:** \(\Gamma_{xz}=\Gamma_{yz}=0\), \(\Gamma_{zz}=C_{44}\), and \(\mathbf v=e_{14}(0,0,1)\). The [001] polarisation is a mode with stiffness \(C_{44}+e_{14}^2/\varepsilon\).

The field stiffens the last two waves and leaves their polarisations unchanged.

### (e) Comparison with the deformation energy

The energy of an electron in the wave is

\[
V=-e\phi+\Xi\,\nabla\cdot\mathbf u=-e\phi_0\cos\theta-\Xi\,qa\,(\mathbf n\cdot\mathbf p)\sin\theta .
\]

The two parts are a quarter period apart, so the amplitude is \(\sqrt{(e\phi_0)^2+(\Xi qa\,\mathbf n\cdot\mathbf p)^2}\), with no cross term. For longitudinal [111] waves they are equal at

\[
q^*=\frac{2e\,e_{14}}{\sqrt3\,\varepsilon\,\Xi}.
\]

Below \(q^*\) the piezoelectric part is larger, because at fixed \(a\) the deformation energy is proportional to \(q\) while \(e\phi_0\) does not depend on \(q\). The [110] wave polarised along [001] has \(\nabla\cdot\mathbf u=0\), and in this model it couples through \(\phi\) alone. The longitudinal [100] wave has no piezoelectric potential but still scatters through \(\Xi\).

**Numbers.** Rough typical constants of GaAs are \(e_{14}=0.16\ \mathrm{C/m^2}\) in magnitude, relative permittivity 12.9 and \(\Xi=7\) eV. They give \(e_{14}/\varepsilon=1.40\) V/nm. For \(a=0.001\) nm,

\[
\phi_0^{[111]}=\frac{2}{\sqrt3}\times1.40\ \tfrac{\mathrm V}{\mathrm{nm}}\times0.001\ \mathrm{nm}=1.62\ \mathrm{mV},\qquad
\phi_0^{[110]}=1.40\ \mathrm{mV}.
\]

The strain amplitude is \(qa=10^{-4}\), so \(e_{14}qa=1.6\times10^{-5}\ \mathrm{C/m^2}=1.6\ \mathrm{nC/cm^2}\). The amplitudes for all nine waves are:

| Wave | \(\lvert\mathbf P\rvert\), nC/cm² | \(\lvert\mathbf n\cdot\mathbf P\rvert\), nC/cm² | \(\lvert\phi_0\rvert\), mV |
|---|---|---|---|
| [100] longitudinal | 0 | 0 | 0 |
| [100] transverse (both) | 1.60 | 0 | 0 |
| [111] longitudinal | 1.85 | 1.85 | 1.62 |
| [111] transverse (both) | 0.92 | 0 | 0 |
| [110] longitudinal | 1.60 | 0 | 0 |
| [110] transverse, \([1\bar10]\) | 0 | 0 | 0 |
| [110] transverse, [001] | 1.60 | 1.60 | 1.40 |

Five of the waves without a potential do polarise the crystal, but across the direction of propagation.

As a test of the formula in (b), Poisson's equation was solved on a periodic grid of \(32^3\) points, with strains from finite differences. The cases were these nine waves and three random polarisations along \([12\bar1]\). The largest difference in \(\phi_0\) was \(4\times10^{-4}\) of \(e_{14}a/\varepsilon\).

The deformation energy of a longitudinal wave is \(7\ \mathrm{eV}\times10^{-4}=0.70\) meV. Along [111] the total is \(\sqrt{1.62^2+0.70^2}=1.76\) meV. In lowest-order perturbation theory the scattering rate goes as the square of the amplitude, so the piezoelectric share for this wave is \((1.618/1.762)^2\), about 84 %.

The crossover lies at \(q^*=0.23\ \mathrm{nm^{-1}}\). An electron of kinetic energy \(k_BT\) at 77 K, with effective mass \(0.067\,m_e\), has wavenumber \(k=0.108\ \mathrm{nm^{-1}}\). Nearly elastic scattering changes its wavevector by at most \(2k\approx0.22\ \mathrm{nm^{-1}}\), which is just below \(q^*\). With these constants, the piezoelectric part of the [111] longitudinal coupling is the larger one for such an electron. Near \(q=2k\) the two parts are almost equal, and the constants are too rough to rank them there. Electrons with energy above about \(1.14\,k_BT\), roughly half of a nondegenerate gas, have \(2k>q^*\). The value of \(\Xi\) is also uncertain: with 13.5 eV, near the top of the range used in mobility fits, \(q^*\) falls to \(0.12\ \mathrm{nm^{-1}}\) and the piezoelectric share at \(q=0.1\ \mathrm{nm^{-1}}\) falls from 84 % to 59 %. This does not settle which mechanism limits the mobility, since that requires a sum over all directions, modes and electron energies.

### (f) What the assumptions leave out

**Free carriers.** In a nondegenerate gas of density \(N\), a small potential changes the electron density by \(Ne\phi/(k_BT)\). Gauss's law then replaces \(\varepsilon q^2\phi_0\) by \(\varepsilon(q^2+q_D^2)\phi_0\), with \(q_D^2=Ne^2/(\varepsilon k_BT)\). The potential falls by the fraction \(q_D^2/(q^2+q_D^2)\). At \(N=10^{14}\ \mathrm{cm^{-3}}\), \(q_D=0.0046\ \mathrm{nm^{-1}}\) and the loss is 0.21 %. This is a classical estimate, used here at a \(q\) close to the electron's own wavenumber.

**Strain gradients.** The uniform strain \(S_{xx}\) keeps the three twofold axes, and no vector is unchanged by all three rotations. A local polarisation is therefore forbidden for the longitudinal [100] wave even beyond linear order in strain. The gradient of \(S_{xx}\) along x changes sign under the rotations about y and z, so only the twofold axis along x remains. A polarisation along x is then allowed, which gives a flexoelectric term \(P_x=\mu\,\partial_xS_{xx}\), where \(\mu\) is the flexoelectric coefficient, and Gauss's law gives

\[
\phi=-\frac{\mu}{\varepsilon}\,qa\sin\theta .
\]

This has the phase and the \(q\) dependence of the deformation energy, and for this wave it can be counted with \(\Xi\). In a cubic crystal the effective flexoelectric coefficient depends on the direction of the wave, so a single \(\Xi\) cannot absorb it for all waves. If \(\mu/\varepsilon\) is of the order of \(e/(4\pi\varepsilon_0a_{\rm lat})=2.5\) V, with lattice constant \(a_{\rm lat}=0.565\) nm, the potential is about 0.25 mV. The zero found for [100] is thus a statement about the piezoelectric tensor, not about every electric potential in the wave.

**Smaller corrections.** Piezoelectric stiffening raises the sound speed by 0.10 % for the [111] wave and 0.19 % for the [110] wave. Second-order piezoelectricity, with assumed coefficients of about \(4\ \mathrm{C/m^2}\), is quadratic in the strain and so varies as \(\sin^2\theta\). It leaves the amplitude at wavenumber \(q\) unchanged and adds a uniform part and a harmonic at \(2q\). Their size relative to \(e_{14}qa\) is at most of the order of \(4\times10^{-4}/0.16=0.25\) % at this strain and depends on the wave. The [111] phonon energy is 0.355 meV against roughly 33 meV for the transverse optical phonon; the squared ratio, \(1\times10^{-4}\), is an upper scale for the relative error in using the static permittivity. Only the lattice part of \(\varepsilon\) disperses, and with a high-frequency value of about 10.9 the change is near \(2\times10^{-5}\). The transverse polarisation of the [100] shear wave does produce a small electromagnetic field, about \(1.6\times10^{-9}\) of \(P/\varepsilon\).

**Real devices.** The material constants are typical of GaAs but rough, and \(\phi_0\) changes in proportion to \(e_{14}\). The displacement of 1 pm is a chosen scale, not a thermal phonon amplitude. The doping is very light for a transistor channel. At \(10^{16}\ \mathrm{cm^{-3}}\) and the same temperature and \(q\), \(q_D^2\) is 100 times larger and the classical estimate of the screening loss rises to about 17 %. This is somewhat too high, mainly because \(q\) is close to the electron's own wavenumber and the electrons respond less strongly there than to a long wave. The gas also begins to be degenerate at this density, which weakens the screening a little further. The static Lindhard response, which includes both effects, gives a loss of about 15 %. A metal gate matters as well. If the bulk wave runs parallel to a gate at distance \(d\), the condition \(\phi=0\) on the metal adds the solution \(-\phi_0e^{-qd}\cos\theta\) of Laplace's equation. The potential is then reduced by the fraction \(e^{-qd}\): 5 % at 30 nm and 37 % at 10 nm for this \(q\), provided that the surface does not alter the wave itself. The full set of values is in the numerical output.

## Table of computed values

```
e14 = 0.16 C/m2, eps_r = 12.9
C11, C12, C44 = 119, 54, 59 GPa
density = 5.32 g/cm3, Xi = 7.0 eV
effective mass = 0.067 m_e
temperature = 77 K, carriers = 1.0e+14 cm^-3
q = 0.100 nm^-1, wavelength = 62.8 nm
a = 1.0 pm, strain amplitude q a = 1.0e-04
thermal electron wavenumber = 0.108 nm^-1
e14/eps = 1.401 V/nm
mode: |P| (nC/cm2), |P along n| (nC/cm2), |phi| (mV)
[100] L         0.000  0.000  0.000
[100] T [010]   1.600  0.000  0.000
[100] T [001]   1.600  0.000  0.000
[111] L         1.848  1.848  1.618
[111] T [1-10]  0.924  0.000  0.000
[111] T [11-2]  0.924  0.000  0.000
[110] L         1.600  0.000  0.000
[110] T [1-10]  0.000  0.000  0.000
[110] T [001]   1.600  1.600  1.401
largest grid error / (e14 a/eps) = 4.1e-04
field amplitude, [111] L = 1.62 kV/cm
field amplitude, [110] T [001] = 1.40 kV/cm
deformation energy, any L wave = 0.700 meV
total energy amplitude, [111] L = 1.762 meV
crossover wavenumber q*, [111] L = 0.231 nm^-1
sound speed [111] L = 5386 m/s, [110] T [001] = 3330 m/s
Neglected effects:
Debye wavenumber = 0.00460 nm^-1
screening lowers phi by 0.211 % (linear)
screening lowers phi by 0.209 % (nonlinear)
degeneracy: n/Nc = 0.00177
stiffening of speed, [111] L = 0.097 %
stiffening of speed, [110] T [001] = 0.190 %
retarded field / (P/eps), [100] T = 1.59e-09
phonon energy [111] L = 0.355 meV
TO phonon energy (rough) = 33 meV
(phonon energy / TO energy)^2 = 1.15e-04
assumed second-order coefficient = 4.0 C/m2
second-order piezo / linear = 0.25 %
lattice constant = 0.565 nm
flexoelectric voltage e/(4 pi eps0 a_lat) = 2.55 V
flexoelectric potential, rough = 0.25 mV
```
